I want to know what "lowest order in frequency" costs in the induced gate noise of a saturated long-channel MOSFET:

Sig = 4kTδ·gg, gg = ω²Cgs²/(5gd0), δ = 4/3, c = j√(5/32) ≈ 0.395j.

Spectra are one-sided and phasors go as exp(jωt). The noise currents ig and id flow into gate and drain, with all terminals shorted for signals. I define c = Sgd/√(Sig·Sid), where Sgd is the spectrum of ig·id*.

Premises I keep

I take a gradual channel of length L, drift with constant mobility μ, uniform temperature T, charge controlled by the front gate alone, and no parasitic elements. The coordinate y runs from 0 at the drain to 1 at the source; primes denote d/dy. The local gate overdrive v is V0 at the source and zero at the pinched-off drain.

With total oxide capacitance C0, the zero-bias channel conductance is gd0 = μC0V0/L². The static current (gd0/V0)vv′ is uniform, so v = V0·s with s = √y, and Cgs = 2C0/3.

Where the assumption enters

For a perturbation u/s of v, the current i toward the source obeys the drift law and charge conservation:

i = gd0·u′ + n, i′ = p·gd0·u/s, u(0) = u(1) = 0,

p = jΩ, Ω = ωC0/gd0 = ωL²/(μV0).

The thermal source n has spectrum 4kT·gd0·s times a Dirac function of separation in y. For φ satisfying φ″ = pφ/s, I get (φi)′ = gd0(φ′u)′ + φ′n, hence

φ(1)i(1) − φ(0)i(0) = ∫₀¹ φ′n dy.

The end values φ(0) = φ(1) = 1 select ig = i(1) − i(0); I call this weight φ′ = A. The values φ(0) = −1, φ(1) = 0 select id = i(0), with weight B. Writing ⟨f⟩ = ∫₀¹ f·s dy,

(Sig, Sid, Sgd) = 4kT·gd0·(⟨|A|²⟩, ⟨|B|²⟩, ⟨AB*⟩).

The assumption consists in keeping just the leading power of p in A and B.

Dropping it

Integrating φ″ = pφ/s order by order with fixed end values gives A = pa₁ + p²a₂ + p³a₃ + … and B = 1 + pb₁ + …, where

a₁ = 2s − 4/3,
a₂ = 2s⁴/3 − 8s³/9 + 2/15,
a₃ = 4s⁷/63 − 16s⁶/135 + 4s³/45 − 0.02004,
b₁ = 2s³/3 − 2s + 16/15.

Since ⟨sᵐ⟩ = 2/(m + 3), the leading averages are ⟨1⟩ = 2/3, ⟨a₁²⟩ = 16/135 and ⟨a₁⟩ = 1/9. They reproduce the opening result.

The coefficients are real, so Sig and Sid are even in Ω and have no first-order relative correction. The cross spectrum has one:

⟨AB*⟩ = jΩ/9 − Ω²⟨a₂ − a₁b₁⟩ + …, ⟨a₂ − a₁b₁⟩ = 44/945.

Therefore

c = j√(5/32)·[1 + j(44/105)Ω + O(Ω²)].

The first correction rotates c by (44/105)Ω and gives it a negative real part. The gate spectrum changes at the next order, through Ω²⟨a₂² − 2a₁a₃⟩/⟨a₁²⟩:

Sig = 4kTδ·gg·[1 − 0.02419·Ω² + O(Ω⁴)].

Size

For a model silicon-on-insulator NMOS at 2.4 GHz and 400 K, I assume L = 500 nm, μ = 250 cm²/(V s) at that temperature, V0 = 0.4 V and C0 = 100 fF. Then Ω = 0.377, and the lowest-order Sig is 1.49 × 10⁻²⁴ A²/Hz.

The correction lowers Sig by 0.34%. It turns c by 9.1°, giving Re c = −0.0624.

As a check I build A and B from the unexpanded solutions √y·I_ν(4√p·y^(3/4)/3), with I_ν the modified Bessel function and ν = ±2/3. Numerical integration gives a drop of 0.34% and Re c = −0.0622.

In this model the real part of c is 16% of its lowest-order magnitude, more than ten times the relative change in Sig.